**Second variation for 6p1/2 in radium and the p1/2 local orbital**

The program shows that diagonalizing \(H_\kappa=H_{SR}+xW\) in scalar-relativistic p functions of valence energy does not converge for 6p1/2, and that one \(\kappa=+1\) radial function cures this; here \(x=\langle\boldsymbol\sigma\cdot\mathbf L\rangle\), \(W=K'/r\), \(K=1/[2+(E-V)/c^2]\), \(r_c=Z/(2c^2)\), and \(P\), \(Q\) are \(r\) times the large and small components. It asserts the exponents \(\gamma^2=3+x-(Z\alpha)^2\), the ratio \(Q/P\) at the origin, the powers inside a finite nucleus and the slope change \(xr_c/(2r)\) at \(Z=1\) against direct integration, and the finite-element levels against the hydrogenic Dirac formula and against shooting. For Ra in a frozen scalar-ZORA LDA potential it asserts \(W_{66}\) from \(V'\), the factorization \(W_{6n}^2\approx W_{66}W_{nn}\), the second-order sum against a finite difference, the WKB coupling density \(s\) within 30 %, the insensitivity to nuclear size, and a p1/2 first-order error more than four times that of p3/2. It further asserts monotone convergence from above with core states, a final undershoot without them, and, with the added function, an energy error below 0.02 eV, removal of at least 95 % of the missing charge inside \(r_c\), and linear and quadratic dependence of charge and energy errors on the energy offset. The output shows a first-order 6p1/2 error of 1.30 eV, \(s=0.214\) eV, a valence-only error running from +1.06 to −7.10 eV as the cutoff rises, and sphere-basis errors of 0.51 to 1.09 eV that fall to 0.0003 eV.

## Numerical verification

```python
# Result under test: second variation (spin-orbit term in a basis of scalar-relativistic, SR, states)
# does not converge for 6p1/2 with valence-energy scalar p functions; one kappa=+1 function cures it.
# Atomic units inside. P, Q = r*large, r*small component; K = 1/(2+(E-V)/c^2); x = <sigma.L>;
# H_kappa = H_SR + x W, W = K'/r; P ~ r^gamma, gamma^2 = 3 + x - (Z/c)^2; rc = Z/(2c^2);
# s = x^2 W66^2 dn/de is the WKB density of squared couplings from 6p to higher scalar states.
# With the kappa=+1 function (LO) taken an offset away from the level, the inner charge errs
# linearly and the energy quadratically in the offset.
# Example: free Ra atom, frozen scalar-ZORA LDA potential, finite elements in ln r.
import numpy as np
from numpy.polynomial import legendre as lg
from scipy.linalg import eigh
from scipy.integrate import solve_ivp, trapezoid
from scipy.interpolate import CubicSpline
from scipy.constants import alpha, physical_constants as pc
from pyscf.dft import libxc

c = 1/alpha; HA = pc['Hartree energy in eV'][0]; A0 = pc['Bohr radius'][0]*1e10
Z = 88; rc = Z/(2*c*c); RN = 7e-5/A0; RMT = 1.5/A0; RBOX = 16.0/A0; RMIN = 5e-10/A0
ln = np.log
edges = np.concatenate([np.linspace(ln(RMIN), ln(RN), 7), np.linspace(ln(RN), ln(RMT), 25)[1:],
                        np.linspace(ln(RMT), ln(RBOX), 10)[1:]])
ne, deg, nq = len(edges)-1, 7, 11
t, wt = lg.leggauss(nq)
nodes = np.concatenate([[-1.0], np.sort(lg.legroots(lg.legder([0]*deg+[1])).real), [1.0]])
Cn = np.linalg.inv(lg.legvander(nodes, deg))
shape, dshape = lg.legvander(t, deg)@Cn, lg.legval(t, lg.legder(Cn)).T
Int = lg.legval(t, lg.legint(np.linalg.inv(lg.legvander(t, nq-1)), lbnd=-1)).T
h = np.diff(edges)
xq = (edges[:-1, None] + h[:, None]*(t+1)/2).ravel(); r = np.exp(xq)
jac = np.repeat(h/2, nq)*r; w = jac*np.tile(wt, ne)
B = np.zeros((ne*nq, ne*deg+1)); D = B.copy()
for e in range(ne):
    B[e*nq:(e+1)*nq, e*deg:(e+1)*deg+1] = shape
    D[e*nq:(e+1)*nq, e*deg:(e+1)*deg+1] = dshape
D /= jac[:, None]
B, D = B[:, 1:-1], D[:, 1:-1]
N = B.shape[1]; iR = 30*deg-1          # index of the node at the sphere radius
S = B.T@(B*w[:, None])

def cumul(f):
    g = (f*jac).reshape(ne, nq); tot = g@wt
    return (g@Int.T + (np.cumsum(tot)-tot)[:, None]).ravel(), tot.sum()
def hmat(V, E, kappa, L):              # Dirac: (kappa, 0); scalar: (-1, l(l+1))
    K = 1/(2+(E-V)/c**2); G = D + kappa*B/r[:, None]
    return G.T@(G*(w*K)[:, None]) + B.T@(B*(w*(V+K*L/r**2))[:, None])
def levels(H, M, n=None, shift=-2000.0):   # shift-invert keeps the low levels accurate
    A = H-shift*M; d = 1/np.sqrt(np.diag(A)); dd = np.outer(d, d); m = len(d)
    mu, v = eigh(M*dd, A*dd, subset_by_index=None if n is None else [m-n, m-1])
    k = np.where(mu > 1e-8)[0][::-1]
    return shift+1/mu[k], d[:, None]*v[:, k]/np.sqrt(mu[k])
def selfE(V, kappa, L, idx):
    E = 0.0
    for _ in range(15):
        En = levels(hmat(V, E, kappa, L), S, idx+1)[0][idx]
        if abs(En-E) < 1e-9*max(1, abs(En)): break
        E = En
    return En
def ode(rV, E, kappa, L, r0, r1, y0):  # first-order radial equations for (P, cQ) in ln r
    def f(x, y):
        rr = np.exp(x); u = rV(x); K = 1/(2+(E-u/rr)/c**2)
        return [-kappa*y[0]+rr*y[1]/K, kappa*y[1]+(u-rr*E+K*L/rr)*y[0]]
    y = solve_ivp(f, [ln(r0), ln(r1)], y0, method='DOP853', rtol=1e-10, atol=1e-22).y[:, -1]
    dy = f(ln(r1), y)
    return y, dy[0]/y[0], dy[1]/y[1]

print(f"Z = {Z}, Z*alpha = {Z/c:.4f}, rc = {rc*A0:.6f} A, a0/Z = {A0/Z:.6f} A")
print(f"sphere R = {RMT*A0:.2f} A, box = {RBOX*A0:.1f} A, model nucleus = {RN*A0:.1e} A, basis {N}")
chan = {'p1/2': (1, 0, -2), 'SR p': (-1, 2, 0), 'p3/2': (-2, 0, 1)}
for name, (k, L, x) in chan.items():
    g = np.sqrt(3+x-(Z/c)**2); y, sl, _ = ode(lambda z: -Z, -1.0, k, L, 1e-12, 1e-6, [1.0, c])
    assert abs(sl-g) < 2e-3
    print(f"{name}: gamma formula {g:.4f}, slope of ln P from ODE {sl:.4f}")
    if k == 1:
        assert abs(y[1]/(c*y[0])/((g+1)*c/Z)-1) < 2e-3
        print(f"p1/2: Q/P at origin, formula {(g+1)*c/Z:.4f}, ODE {y[1]/(c*y[0]):.4f}")
rVfin = lambda z: -Z*np.exp(z)*(3-np.exp(2*z)/RN**2)/(2*RN)
_, sP, sQ = ode(rVfin, -1.0, 1, 0, 1e-10, RN/100, [0.0, 1.0])
_, sS, _ = ode(rVfin, -1.0, -1, 2, 1e-10, RN/100, [1.0, 0.0])
assert abs(sP-2) < 1e-2 and abs(sQ-1) < 1e-2 and abs(sS-2) < 1e-2
print(f"inside finite nucleus, powers: p1/2 P {sP:.3f}, p1/2 Q {sQ:.3f}, SR P {sS:.3f}")
sl1 = {n: ode(lambda z: -1.0, -0.125, k, L, 1e-12, 0.01, [1.0, c])[1] for n, (k, L, x) in chan.items()}
for n in ('p1/2', 'p3/2'):
    pred = chan[n][2]/(2*c*c)/(2*0.01); got = sl1[n]-sl1['SR p']
    assert abs(got/pred-1) < 0.03
    print(f"Z=1, r = {0.01*A0:.5f} A, {n}: slope minus SR {got:.4e}, x*rc/(2r) {pred:.4e}")
for k in (1, -2):
    g = np.sqrt(k*k-(Z/c)**2); ex = c*c*((1+(Z/c/(2-abs(k)+g))**2)**-0.5-1)
    num = selfE(-Z/r, k, 0, 0); assert abs(num/ex-1) < 1e-7
    print(f"hydrogenic 2p kappa={k}: elements {num*HA:.3f} eV, Dirac formula {ex*HA:.3f} eV")

# self-consistent scalar-ZORA LDA potential; xs = r*(V_H + V_xc)
xs = Z-np.maximum(Z/(1+0.53625*r/(0.8853*Z**(-1/3)))**2, 1.0); hx, hf = [], []
for it in range(70):
    V = (xs-Z)/r; dens = np.zeros_like(r)
    for l, n in enumerate((7, 5, 3, 1)):
        v = levels(hmat(V, 0.0, -1, l*(l+1)), S, n, -6000.0)[1]
        dens += 2*(2*l+1)*((B@v)**2).sum(1)
    qin = cumul(dens)[0]; c2, t2 = cumul(dens/r)
    vxc = np.ravel(libxc.eval_xc('LDA,VWN', dens/(4*np.pi*r*r), spin=0, deriv=1)[1][0])
    F = qin+r*(t2-c2)+r*vxc-xs
    if abs(F).max() < 1e-6: break
    hx, hf = (hx+[xs])[-7:], (hf+[F])[-7:]; new = xs+0.4*F
    if len(hx) > 1:
        dX, dF = np.diff(hx, axis=0).T, np.diff(hf, axis=0).T
        new = new-(dX+0.4*dF)@np.linalg.lstsq(dF, F, rcond=1e-10)[0]
    xs = new
assert abs(F).max() < 1e-6
V = (xs-Z)/r; spl = CubicSpline(xq, xs)
lev = {}
for name, (k, L, x) in chan.items():
    lev[name] = E = selfE(V, k, L, 4)
    fm, fp = (ode(lambda z: float(spl(z))-Z, E+q, k, L, 1e-8, 14.0, [1.0, c])[0][0] for q in (-1e-4, 1e-4))
    root = E-1e-4-fm*2e-4/(fp-fm); assert fm*fp < 0 and abs(root-E) < 2e-5
    print(f"Ra 6p {name}: elements {E*HA:.4f} eV, shooting {root*HA:.4f} eV")
E0 = lev['SR p']
print(f"Dirac 6p splitting {(lev['p3/2']-lev['p1/2'])*HA:.4f} eV")
H0, H1, H3 = hmat(V, E0, -1, 2), hmat(V, E0, 1, 0), hmat(V, E0, -2, 0); W = H3-H0
eps, U = levels(H0, S); u6 = U[:, 4]; W6 = U.T@(W@u6); W66 = W6[4]
K = 1/(2+(E0-V)/c**2); dV = (spl(xq, 1)+Z-xs)/r**2
Wdir = np.sum(w*K*K*dV/(c*c*r)*(B@u6)**2)
assert abs(Wdir/W66-1) < 1e-4 and abs(u6@(H1-H0)@u6/Wdir+2) < 1e-3
e1, v1 = levels(H1, S, 5); e3, v3 = levels(H3, S, 5); e1, v1, e3, v3 = e1[4], v1[:, 4], e3[4], v3[:, 4]
print(f"W66 = {W66*HA:.4f} eV (from V': {Wdir*HA:.4f} eV), first-order splitting {3*W66*HA:.4f} eV")
print(f"frozen-K reference: p1/2 {e1*HA:.4f} eV, p3/2 {e3*HA:.4f} eV")
print(f"frozen-K minus Dirac: p1/2 {(e1-lev['p1/2'])*HA:.4f} eV, p3/2 {(e3-lev['p3/2'])*HA:.4f} eV")
assert abs(e1-lev['p1/2'])*HA < 0.02
f1, f3 = E0-2*W66-e1, E0+W66-e3
assert f3 > 0 and f1 > 4*f3
print(f"first-order error: p1/2 {f1*HA:.4f} eV, p3/2 {f3*HA:.4f} eV, ratio {f1/f3:.2f}")
Vf = np.where(r < RN, rVfin(np.minimum(xq, ln(RN))), -Z)/r+xs/r
Ef = selfE(Vf, -1, 2, 4); uf = levels(hmat(Vf, Ef, -1, 2), S, 5)[1][:, 4]; Hf = hmat(Vf, Ef, 1, 0)
ef = levels(Hf, S, 5)[0][4]; ff = uf@Hf@uf-ef; assert abs(ff/f1-1) < 0.05
print(f"finite nucleus: p1/2 shift {(ef-e1)*HA:.4f} eV, first-order error {ff*HA:.4f} eV")

Wd = np.einsum('in,in->n', U, W@U)
sel = [n for n in range(5, len(eps)) if eps[n] < 100/HA and abs(Wd[n]) > 1e-3*W66]
fac = min(W6[n]**2/(W66*Wd[n]) for n in sel); assert len(sel) > 5 and fac > 0.99
print(f"min W6n^2/(W66 Wnn) over {len(sel)} states below 100 eV: {fac:.5f}")
core = np.sum(W6[:4]**2/(eps[4]-eps[:4])); up = np.sum(W6[5:]**2/(eps[4]-eps[5:]))
fd = sum(levels(H0+q*W, S, 5)[0][4]-eps[4] for q in (0.1, -0.1))/0.02
assert abs((core+up)/fd-1) < 0.01 and core > abs(core+up)
print(f"second order for p1/2: core {4*core*HA:+.4f} eV, higher {4*up*HA:+.4f} eV")
print(f"  net {4*(core+up)*HA:+.4f} eV, finite difference {4*fd*HA:+.4f} eV")
xg = np.linspace(ln(1e-4), ln(20.0), 40001); rg = np.exp(xg); Vg = (spl(xg)-Z)/rg
act = lambda e: trapezoid(rg*np.sqrt(np.clip((e-Vg)*(2+(E0-Vg)/c**2)-2.25/rg**2, 0, None)), xg)/np.pi
dnde = (act(E0+0.02)-act(E0-0.02))/0.04; s = 4*W66**2*dnde
smooth = lambda lam: lam*np.sum(4*W6[5:]**2/(eps[5:]+lam)**2)
assert abs(smooth(300/HA)/s-1) < 0.3     # leading-order WKB normalisation
print(f"WKB de/dn = {HA/dnde:.2f} eV, s = {s*HA:.4f} eV per e-fold, {s*ln(10)*HA:.4f} eV per decade")
print(f"smoothed coupling density: {smooth(300/HA)*HA:.4f} eV at 300 eV, {smooth(3000/HA)*HA:.4f} eV at 3000 eV")

def ritz(T, H, target):
    e, v = levels(T.T@H@T, T.T@S@T); v = T@v; j = np.argmax(abs(v.T@(S@target)))
    return e[j], v[:, j], e
print("cutoff eV | states | error eV: p1/2 no core, p1/2 with core, p3/2 no core")
prev = np.inf
for cut in 3*10.0**np.arange(1, 9):
    m = int(np.sum(eps < cut/HA))
    a = (ritz(U[:, 4:m], H1, v1)[2][0]-e1)*HA; b = (ritz(U[:, :m], H1, v1)[2][4]-e1)*HA
    d3 = (ritz(U[:, 4:m], H3, v3)[2][0]-e3)*HA
    assert -1e-4 < b < prev+1e-4; prev = b
    print(f"{cut:8.0e} | {m-4:3d} | {a:+.4f} {b:+.4f} {d3:+.4f}")
assert a < 0 and b < 0.02

sc = 1/np.sqrt(np.diag(H0+2000*S))[:iR]
def inside(H, E, dot=False):           # regular solution in the sphere and its energy derivative
    M = H-E*S; Mi = M[:iR, :iR]*np.outer(sc, sc); u = np.zeros(N); u[iR] = 1
    u[:iR] = -sc*np.linalg.solve(Mi, sc*M[:iR, iR])
    if not dot: return [u/np.sqrt(u@S@u)]
    ud = np.zeros(N); ud[:iR] = sc*np.linalg.solve(Mi, sc*(S@u)[:iR])
    return [u/np.sqrt(u@S@u), ud/np.sqrt(ud@S@ud)]
inner = lambda v: np.exp(np.interp(ln(rc), xq, ln(np.maximum(cumul((B@v)**2)[0], 1e-300))))
rayleigh = lambda v: (v@H1@v)/(v@S@v)  # resolves tiny energy errors better than the eigenvalue
out = np.eye(N)[:, iR+1:]; Elo = E0-2*W66; lo = inside(H1, Elo); off = Elo-e1
def with_lo(fs, E):                    # energy error and inner-charge error, LO taken at energy E
    v = ritz(np.column_stack(fs+inside(H1, E)+[out]), H1, v1)[1]
    return rayleigh(v)-rayleigh(v1), inner(v)/inner(v1)-1
print(f"p1/2 function at {Elo*HA:.4f} eV, offset {off*HA:.4f} eV; reference charge inside rc {inner(v1):.3e} e")
errS = []
for extra in ([], [0], [0, 100], [0, 100, 1000]):
    fs = inside(H0, E0, True)+[inside(H0, q/HA)[0] for q in extra]
    Ts, Tl = np.column_stack(fs+[out]), np.column_stack(fs+lo+[out])
    (ea, va, _), (eb, vb, allb) = ritz(Ts, H1, v1), ritz(Tl, H1, v1)
    ga, gb = ritz(Ts, H3, v3)[0]-e3, ritz(Tl, H3, v3)[0]-e3
    qa, qb = inner(va)/inner(v1), inner(vb)/inner(v1); errS.append((ea-e1)*HA)
    (d4, q4), (d8, q8), (_, qu) = with_lo(fs, e1+off/4), with_lo(fs, e1+off/8), with_lo(fs, eb)
    print(f"u, udot + scalar u at {extra} eV: p1/2 error {(ea-e1)*HA:+.4f}, with LO {(eb-e1)*HA:+.5f} eV")
    print(f"  p3/2 error {ga*HA:+.4f}, with LO {gb*HA:+.4f} eV; inner charge ratio {qa:.3f}, with LO {qb:.4f}")
    print(f"  offset/4 over offset/8: charge error ratio {q4/q8:.3f}, energy error ratio {d4/d8:.3f}")
    print(f"  lowest p1/2 root with LO {allb[0]*HA:.2f} eV; charge error after LO energy update {qu:+.1e}")
    assert abs(eb-e1)*HA < 0.02 and qa < 0.5
    assert abs(1-qb) < 0.05*(1-qa) and abs(qu) < 1e-3
    assert abs(q4/q8/2-1) < 0.1 and abs(d4/d8/4-1) < 0.2   # next order in the offset remains
assert errS[0]-errS[-1] > 0.1
print(f"drift of scalar-only 6p1/2 along this ladder {errS[0]-errS[-1]:.4f} eV")
print("OK")
```

It prints:

```
Z = 88, Z*alpha = 0.6422, rc = 0.001240 A, a0/Z = 0.006013 A
sphere R = 1.50 A, box = 16.0 A, model nucleus = 7.0e-05 A, basis 272
p1/2: gamma formula 0.7666, slope of ln P from ODE 0.7668
p1/2: Q/P at origin, formula 2.7509, ODE 2.7501
SR p: gamma formula 1.6086, slope of ln P from ODE 1.6086
p3/2: gamma formula 1.8941, slope of ln P from ODE 1.8941
inside finite nucleus, powers: p1/2 P 2.000, p1/2 Q 1.000, SR P 2.000
Z=1, r = 0.00529 A, p1/2: slope minus SR -2.6643e-03, x*rc/(2r) -2.6626e-03
Z=1, r = 0.00529 A, p3/2: slope minus SR 1.3270e-03, x*rc/(2r) 1.3313e-03
hydrogenic 2p kappa=1: elements -30746.278 eV, Dirac formula -30746.278 eV
hydrogenic 2p kappa=-2: elements -27056.942 eV, Dirac formula -27056.942 eV
Ra 6p p1/2: elements -21.0638 eV, shooting -21.0638 eV
Ra 6p SR p: elements -16.6911 eV, shooting -16.6911 eV
Ra 6p p3/2: elements -15.3250 eV, shooting -15.3250 eV
Dirac 6p splitting 5.7388 eV
W66 = 1.5353 eV (from V': 1.5353 eV), first-order splitting 4.6060 eV
frozen-K reference: p1/2 -21.0645 eV, p3/2 -15.3249 eV
frozen-K minus Dirac: p1/2 -0.0007 eV, p3/2 0.0002 eV
first-order error: p1/2 1.3028 eV, p3/2 0.1691 eV, ratio 7.70
finite nucleus: p1/2 shift 0.0044 eV, first-order error 1.2984 eV
min W6n^2/(W66 Wnn) over 23 states below 100 eV: 0.99963
second order for p1/2: core +1.4023 eV, higher -2.1924 eV
  net -0.7901 eV, finite difference -0.7904 eV
WKB de/dn = 44.04 eV, s = 0.2141 eV per e-fold, 0.4930 eV per decade
smoothed coupling density: 0.2156 eV at 300 eV, 0.2068 eV at 3000 eV
cutoff eV | states | error eV: p1/2 no core, p1/2 with core, p3/2 no core
   3e+01 |  14 | +1.0578 +2.1490 +0.1033
   3e+02 |  37 | +0.5127 +1.9121 +0.0121
   3e+03 |  64 | -0.3716 +1.5756 -0.0759
   3e+04 |  89 | -1.8080 +1.1208 -0.1541
   3e+05 | 108 | -3.9095 +0.5959 -0.2087
   3e+06 | 128 | -6.0532 +0.1758 -0.2287
   3e+07 | 148 | -6.9602 +0.0233 -0.2303
   3e+08 | 171 | -7.1001 +0.0009 -0.2303
p1/2 function at -19.7617 eV, offset 1.3028 eV; reference charge inside rc 2.394e-07 e
u, udot + scalar u at [] eV: p1/2 error +1.0941, with LO -0.00025 eV
  p3/2 error +0.1132, with LO +0.0159 eV; inner charge ratio 0.104, with LO 0.9863
  offset/4 over offset/8: charge error ratio 2.031, energy error ratio 4.109
  lowest p1/2 root with LO -21.06 eV; charge error after LO energy update +2.3e-06
u, udot + scalar u at [0] eV: p1/2 error +0.8627, with LO -0.00027 eV
  p3/2 error +0.0656, with LO +0.0060 eV; inner charge ratio 0.119, with LO 0.9839
  offset/4 over offset/8: charge error ratio 1.987, energy error ratio 3.978
  lowest p1/2 root with LO -21.06 eV; charge error after LO energy update +3.5e-06
u, udot + scalar u at [0, 100] eV: p1/2 error +0.6427, with LO -0.00027 eV
  p3/2 error +0.0300, with LO -0.0035 eV; inner charge ratio 0.134, with LO 0.9820
  offset/4 over offset/8: charge error ratio 1.987, energy error ratio 3.978
  lowest p1/2 root with LO -21.06 eV; charge error after LO energy update +4.0e-06
u, udot + scalar u at [0, 100, 1000] eV: p1/2 error +0.5082, with LO -0.00032 eV
  p3/2 error +0.0117, with LO -0.0098 eV; inner charge ratio 0.144, with LO 0.9772
  offset/4 over offset/8: charge error ratio 1.984, energy error ratio 3.973
  lowest p1/2 root with LO -21.06 eV; charge error after LO energy update +6.0e-06
drift of scalar-only 6p1/2 along this ladder 0.5860 eV
OK
```
